# Steady pad heating in polishing when slurry removes part of the friction power

## Problem

A wafer 300 mm in diameter is polished face down on a rotating pad. The mean pressure is $p=20$ kPa, the friction coefficient is $\mu=0.30$, and the sliding speed is $v=1.0$ m/s. In the steady state the slurry flow removes a fraction $f=0.40$ of the frictional power.

(a) Find the frictional power $P$.

(b) Find the rate $Q$ at which heat enters the pad.

(c) The pad stack has diameter 750 mm, thickness $L=2.6$ mm and thermal conductivity $k=0.15$ W/(m K). It rests on a platen held at 295 K, which is also the temperature of the incoming slurry. Find the mean temperature rise of the pad surface.

(d) The slurry has heat capacity $C=4.18$ J/(cm³ K) and leaves at the mean temperature of the pad surface. What flow does the stated $f$ require?

(e) The pad has heat capacity $c=1.2$ J/(cm³ K). How soon is the steady state reached, and how far does the surface temperature swing as the pad passes under the wafer?

Pad and carrier turn in the same sense at the same rate, about axes $d=190$ mm apart. The coefficient $\mu$ covers all the drag, including shear of the slurry and losses in the deforming pad. Treat all the frictional heat as released at the pad surface. In parts (a) to (e), heat leaves only with the slurry or through the pad to the platen.

## Hints

1. Pressure is not a force. Which area turns it into one?
2. Power is force times the relative speed of the two surfaces. Is that speed the same all over the wafer?
3. "Steady" means that the pad's stored energy no longer changes. Heat still flows through it.
4. The stated fraction belongs to the slurry. What fraction is left?
5. A heat rate in watts does not fix a temperature. Something must say how easily the heat escapes.
6. For (e), compare the time heat needs to cross the pad with the time a point of the pad spends under the wafer.

## Solution

The relations below contain no unit conversion factors, so they read the same in atomic units as in SI units. Numbers are in engineering units. Intermediate values carry extra digits so that the arithmetic can be followed; the inputs are round, and the results deserve about two figures.

### (a) Frictional power

The nominal wafer area is

$$A=\pi(0.150\ \text{m})^2=0.07069\ \text{m}^2 .$$

The wafer touches the pad at scattered high spots, but their true area is not needed. Mean pressure is defined as load over nominal area, so the load is $N=pA$, and the friction coefficient is defined by $F=\mu N$:

$$N=(20\,000)(0.07069)=1414\ \text{N},\qquad F=0.30\,N=424\ \text{N}.$$

Next comes the speed. Put the origin on the pad axis and the wafer axis at $(d,0)$. A wafer point has coordinates $(d+x,\,y)$. With both bodies turning at angular rate $\Omega$, the velocities there are

$$\mathbf v_{\rm pad}=\Omega(-y,\;d+x),\qquad \mathbf v_{\rm wafer}=\Omega(-y,\;x).$$

Their difference is $(0,\Omega d)$, which does not depend on $x$ or $y$. The sliding speed is therefore uniform, $v=\Omega d$. Here $\Omega=1.0/0.190=5.26$ rad/s, or 50 rev/min. Each area element dissipates friction force times sliding speed, so

$$P=\int \mu\,p(x,y)\,v\,dA=\mu v\int p(x,y)\,dA=\mu pAv .$$

Since $v$ is uniform, only the mean pressure matters. The result is

$$P=(424\ \text{N})(1.0\ \text{m/s})=424\ \text{W}.$$

The motors must supply this power, which gives a second route. Take uniform pressure. The pad motor must push each pad element along $+y$ with force $\mu p\,dA$, at lever arm $d+x$. Friction pushes the wafer element along $+y$ as well, at lever arm $x$ about the carrier axis, so the carrier motor supplies the torque $-x\,\mu p\,dA$. The total power is

$$\Omega\int\left[(d+x)-x\right]\mu p\,dA=\Omega d\,\mu pA=\mu pAv .$$

Numerical integration of the two torques over the wafer also gives 424 W.

If the rates differ, let the carrier turn at $(1-\epsilon)\Omega$. The relative velocity becomes $\Omega(-\epsilon y,\;d+\epsilon x)$. To second order in $\epsilon$ its magnitude is

$$|\mathbf v|\approx\Omega d\left(1+\frac{\epsilon x}{d}+\frac{\epsilon^2y^2}{2d^2}\right).$$

Under uniform pressure the middle term averages to zero over the disk. The mean of $y^2$ over a disk of radius $R$ is $R^2/4$, so the power rises by the fraction $\epsilon^2R^2/(8d^2)$. For $\epsilon=0.2$ this is 0.31 %, in agreement with the torque integration. Under uniform pressure, a modest mismatch of the two rates hardly matters here.

### (b) Heat entering the pad

Let $U$ be the energy stored in the pad, wafer and slurry film. Friction supplies $P$, the slurry carries off $fP$, and the rest, $Q$, passes through the pad to the platen:

$$\frac{dU}{dt}=P-fP-Q .$$

In the steady state, averaged over a rotation, the left side is zero. Hence

$$Q=(1-f)P=(1-f)\,\mu pAv .$$

The numbers are

$$fP=0.40\times424.1=170\ \text{W},\qquad Q=0.60\times424.1=254\ \text{W}.$$

The pad heating is 254 W, or $1.59\times10^{21}$ eV/s.

The pad is not growing hotter at this rate. It receives 254 W at its upper face and passes 254 W to the platen. The wafer does not appear in the balance because, with no loss through the carrier, it returns whatever heat it takes up.

The limits are as expected. With $f=0$ the pad takes all the frictional power, and with $f=1$ it takes none.

### (c) Temperature rise

Let $\theta$ be the temperature above 295 K at a fixed point of the pad, averaged over a rotation, and $z$ the height above the platen. In the steady state the temperature at each point of the pad repeats after every rotation, so its rate of change averages to zero. Conduction through a uniform pad then gives $\nabla^2\theta=0$. Average this over a horizontal section of the pad. The sideways terms integrate to the heat flow through the rim, which is neglected, so the mean temperature obeys $d^2\bar\theta/dz^2=0$. With $\bar\theta=0$ at the platen, the profile is a straight line:

$$\bar\theta(z)=\bar\theta_s\,\frac{z}{L}.$$

The heat flowing down through the pad area $A_p=0.4418$ m² is

$$Q=kA_p\frac{d\bar\theta}{dz}=\frac{kA_p}{L}\,\bar\theta_s\equiv G\,\bar\theta_s .$$

The conductance and the rise are therefore

$$G=\frac{0.15\times0.4418}{0.0026}=25.5\ \text{W/K},\qquad \bar\theta_s=\frac{Q}{G}=\frac{254.5}{25.49}=10.0\ \text{K}.$$

The mean surface temperature is about 305 K.

This is an average over the whole pad. The wafer sweeps only radii from $190-150=40$ mm to $190+150=340$ mm, a band of area $\pi(0.340^2-0.040^2)=0.358$ m². If heat did not spread sideways at all, this band would carry all of $Q$, and its mean rise would be

$$\frac{254.5\times0.0026}{0.15\times0.358}=12.3\ \text{K},$$

with $f$ held at 0.40. The rest of the pad would then stay at 295 K. Sideways conduction in the pad reaches only a distance of order $L$, a few millimetres, so for conduction in the pad this case is close to the truth. The rise also varies within the band. If $Q$ enters evenly over the wafer area, the local time average is $(Q/A)(L/k)$ times the share of each rotation spent under the wafer. That share is 0.26 at the radius of the wafer's centre, which gives 16 K, and the largest value is 18 K near a radius of 117 mm.

### (d) The slurry flow that goes with the stated fraction

Slurry entering at 295 K and leaving $\bar\theta_s$ warmer carries heat at the rate $CV\bar\theta_s$, where $V$ is the volume flow. Setting this equal to $fP$ gives

$$V=\frac{fP}{C\bar\theta_s}=\frac{169.6}{4.18\times9.98}=4.07\ \text{cm}^3/\text{s}=244\ \text{mL/min}.$$

A general form follows from $\bar\theta_s=(1-f)P/G$:

$$CV=\frac{fP}{\bar\theta_s}=\frac{f}{1-f}\,G .$$

Multiplying by $1-f$ and collecting the terms in $f$,

$$CV=f\,(G+CV)\qquad\Longrightarrow\qquad f=\frac{CV}{G+CV}.$$

Slurry and pad act as two parallel paths for heat, and $f$ is the slurry's share of the total conductance. In this model the stated fraction is thus not independent of the flow and the pad. It does not contain $\mu$, $p$ or $v$. With flow and pad held fixed, a higher pressure or speed leaves $f$ unchanged and raises $Q$ in proportion to $\mu pv$. The coefficient $\mu$ may itself change with pressure and speed, for instance when a thicker slurry film carries more of the load, and then $Q$ is not simply proportional to $pv$.

Doubling the flow does not double $f$. At $f=0.40$ the ratio $CV/G$ is $2/3$. Doubling it to $4/3$ gives $f=4/7=0.57$, a pad heating of $(3/7)\times424=182$ W and a rise of 7.1 K.

### (e) Approach to the steady state, and the swing

**Settling.** The pad stores about 1.4 kJ per kelvin. A carrier with 5 kg of steel stores about 2.5 kJ per kelvin, and if it warms with the pad surface it lengthens the warm-up severalfold: the settling time found below grows from 15 s to about 70 s, and only about 58 % of the steady rise is reached after 60 s. Neglect this heat, and also the heat stored in the wafer and slurry film. The pad temperature, averaged over a horizontal section, then obeys

$$c\,\frac{\partial\theta}{\partial t}=k\,\frac{\partial^2\theta}{\partial z^2},\qquad \theta(0,t)=0 .$$

At the surface the frictional heat divides between pad and slurry:

$$k\,\frac{\partial\theta}{\partial z}\bigg|_{L}+\frac{CV}{A_p}\,\theta(L,t)=\frac{P}{A_p}.$$

The departure from the steady profile obeys the same equations with $P$ replaced by zero. Try $\sin(xz/L)\,e^{-t/\tau}$, which vanishes at the platen. The conduction equation requires $c/\tau=kx^2/L^2$, so

$$\tau=\frac{L^2}{Dx^2},\qquad D=\frac kc=0.125\ \text{mm}^2/\text{s}.$$

The surface condition requires

$$\frac{kx}{L}\cos x+\frac{CV}{A_p}\sin x=0 .$$

Dividing by $(k/L)\sin x$ and using $G=kA_p/L$,

$$x\cot x=-\frac{CV}{G}=-\frac{f}{1-f}=-0.667 .$$

The left side is positive for $0<x<\pi/2$, and it falls from 0 to $-\infty$ between $\pi/2$ and $\pi$. The smallest root therefore lies in the second interval. It is $x=1.907$, and the slowest settling time of the section mean is

$$\tau=\frac{(2.6\ \text{mm})^2}{(0.125\ \text{mm}^2/\text{s})(1.907)^2}=15\ \text{s}.$$

Local temperatures can settle more slowly. If the slurry responds only to the mean surface temperature, differences between radii that average to zero feel no slurry loss; they decay with $x=\pi/2$, or $\tau=22$ s. A numerical solution of the warm-up of the mean, started at 295 K with constant friction, reaches 98.8 % of the steady surface rise after 60 s. In that calculation the flow of 244 mL/min is supplied and the fraction $f$ is not. After 400 s the slurry carries 170 W and the platen receives 254 W, so the 40:60 split emerges from the flow.

**Swing.** A point of the pad at the radius of the wafer's centre moves at $\Omega d=1.0$ m/s and spends about $t=0.30$ s under the wafer. In that time heat spreads to a depth of order $\sqrt{Dt}=0.19$ mm, much less than $L$, so the pad may be treated as infinitely deep. Suppose that the slurry takes its share of the heat beneath the wafer, so that just $Q$ enters the pad there, spread evenly over the wafer area. (If the slurry instead cools the pad between passages, the flux under the wafer is larger by the factor $1/(1-f)=1.7$. The swing in steady running then grows by somewhat more than this factor, because the surface is also cooled further before each passage.) The flux is

$$q=\frac QA=\frac{254.5}{0.07069}=3600\ \text{W/m}^2 .$$

Let $s$ be the depth below the surface. Differentiating the conduction equation with respect to $s$ shows that the heat flux $j(s,t)$ obeys the same diffusion equation as the temperature. It equals $q$ at $s=0$ and is zero at the start, so

$$j=q\,\operatorname{erfc}\!\left(\frac{s}{2\sqrt{Dt}}\right).$$

Since $j=-k\,\partial\theta/\partial s$, the surface rise is the integral of $j/k$ over depth. Substitute $u=s/(2\sqrt{Dt})$:

$$\Delta\theta=\frac{2q\sqrt{Dt}}{k}\int_0^\infty\operatorname{erfc}u\,du=\frac{2q}{k}\sqrt{\frac{Dt}{\pi}}=2q\sqrt{\frac{t}{\pi kc}} .$$

Integration by parts gives the integral as $1/\sqrt\pi$, and the last step uses $D=k/c$. With the numbers inserted,

$$\Delta\theta=2(3600)\sqrt{\frac{0.30}{\pi(0.15)(1.2\times10^6)}}=5.2\ \text{K}.$$

A numerical solution for the pad of finite thickness, with the same flux and time, also gives 5.2 K. This is the rise in one passage from a uniform starting temperature. In steady running the pad still carries traces of earlier passages, so 5 K is the scale of the swing when the slurry takes its share beneath the wafer, and not its precise value. The wafer also conducts heat well and may hold the pad surface beneath it near one temperature. For the same heat taken up in one passage, the rise is then smaller by the factor $\pi/4$, or about 4 K. The conduction equation is linear, so the swing does not alter the time average found in (c).

## Variation 1: keep the mean rise to 5 K

*Friction and pad are unchanged. What fraction must the slurry remove, and at what flow?*

The pad can pass only $G\bar\theta_s=25.49\times5=127$ W at this rise. Hence

$$1-f=\frac{127}{424}=0.30,\qquad f=0.70 .$$

The two paths together must satisfy $(G+CV)\bar\theta_s=P$, so

$$V=\frac1C\left(\frac{P}{\bar\theta_s}-G\right)=\frac{84.8-25.5}{4.18}=14.2\ \text{cm}^3/\text{s}\approx850\ \text{mL/min}.$$

Halving the rise takes about 3.5 times the flow. The total conductance must double, but the pad's part of it is fixed, so the slurry must supply the whole increase. The result holds if all the added slurry warms to the mean surface temperature. Slurry that runs off sooner removes less heat.

## Variation 2: heat lost to the air

*The flow stays at 244 mL/min, but the wet pad and the carrier now also lose heat to the air. What happens to the pad heating?*

Take a rough air-side coefficient $h=10$ W/(m² K). The uncovered pad area is $A_o=0.4418-0.0707=0.371$ m², and the carrier is given an outer area $2A$ at the pad surface temperature. At a rise of 10 K these surfaces would lose 37 W and 14 W.

Evaporation is larger. The coefficient $h$ can be read as an exchange of air: a volume $h/c_a$ per unit area and time leaves the surface at the surface temperature, where $c_a=1200$ J/(m³ K) is the heat capacity of air per volume. If vapour is carried as readily as heat, the same air removes the extra vapour, and

$$E(\theta)=\frac{h}{c_a}\,\Lambda\,A_o\left[\rho(295\ \text{K}+\theta)-\rho(295\ \text{K})\right].$$

Here $\Lambda=2.45$ MJ/kg is the latent heat and $\rho$ the density of saturated vapour, found from the Clausius–Clapeyron relation. The room air is taken as saturated at 295 K; drier air would remove more. At a rise of 10 K this gives about 106 W, a quarter of the frictional power.

The surface must therefore settle at a lower temperature. The slurry conductance is $CV=\tfrac23G=17.0$ W/K, and air and carrier add $h(A_o+2A)=5.1$ W/K. The balance is

$$(25.5+17.0+5.1)\,\bar\theta_s+E(\bar\theta_s)=424\ \text{W},$$

with $\bar\theta_s$ in kelvin. Its numerical solution is $\bar\theta_s=7.4$ K. The power now divides as follows:

- through the pad: 188 W, or 44 %;
- with the liquid slurry: $17.0\times7.37=125$ W, or 30 %;
- to the air from pad and carrier: $5.1\times7.37=38$ W, or 9 %;
- by evaporation: the remaining 73 W, or 17 %.

The pad heating is 26 % below the 254 W of part (b). Energy conservation has not changed, but the meaning of $f$ now matters. If $f$ counts all heat that does not cross the pad, then $f=0.56$ here and $Q=(1-f)P$ still holds. If it counts only the heat in the liquid, $(1-f)P$ also includes the air and evaporation losses and overstates the pad heating.

The example is modelled on polishing a silica film with a polyurethane pad. Its pressure, speed and wafer size, and a slurry flow of a few hundred mL/min, are ordinary for that process. The friction coefficient and the pad's thermal properties are rough and vary with slurry and pad. Of the omissions sized here, evaporation moves the pad heating most. Reaction heat is negligible by comparison: removing 200 nm/min, with an assumed 0.2 eV per SiO₂ unit, involves 0.17 W. A real platen may also run warmer than the incoming slurry, and the surface temperature and the split of heat then both shift. The 254 W is thus the answer for the stated fraction, while the 10 K is a model estimate that the air losses alone lower to about 7 K for $h=10$ W/(m² K) and saturated room air, and further if the air is drier. With $h=5$ W/(m² K) the rise is about 8.5 K and the pad heating about 215 W. The numerical output below lists the values used.

## Table of computed values

```
INPUTS (rough typical values)
friction coefficient: 0.30
pressure: 20.0 kPa
wafer diameter: 300 mm
wafer area: 706.9 cm2
sliding speed: 1.00 m/s
fraction removed by slurry: 0.40
pad diameter: 750 mm
pad area: 4418 cm2
distance between axes: 190 mm
rotation rate: 50.3 rev/min
pad stack thickness: 2.60 mm
pad conductivity: 0.15 W/(m K)
pad heat capacity: 1.20 J/(cm3 K)
slurry heat capacity: 4.18 J/(cm3 K)
inlet and platen temperature: 295 K
RESULTS
load: 1413.7 N
friction force: 424.1 N
friction power: 424.1 W
power from motor torques: 424.1 W
heat removed by slurry: 169.6 W
pad heating: 254.5 W
pad heating converted: 1.588e+21 eV/s
pad conductance: 25.49 W/K
mean pad surface rise: 9.98 K
implied slurry flow: 244 mL/min
simulated heat to platen: 254.5 W
simulated slurry heat: 169.6 W
settling root x: 1.9071 (no unit)
slowest settling time: 14.9 s
share of steady rise after 60 s: 98.8 %
NEGLECTED EFFECTS
power change, carrier 20 % slower: 0.31 %
rise if only swept band conducts: 12.32 K
passage time under wafer: 0.30 s
pulse rise, formula: 5.24 K
pulse rise, simulation: 5.24 K
assumed air coefficient: 10 W/(m2 K)
air cooling at model rise: 37.1 W
carrier loss at model rise: 14.1 W
evaporation at model rise: 106.5 W
reaction heat at 200 nm/min, 0.2 eV/unit: 0.17 W
rise with air, carrier, evaporation: 7.37 K
pad heating with these losses: 187.8 W
pad share with these losses: 44.3 %
```
